# How Strongly Does Interface Stress Slow Silicon Oxidation at 900 °C?

**Question.** Silicon is oxidized at 900 °C while the oxide presses on the silicon interface with a normal stress of 1 GPa. The activation volume of the interface reaction is 0.0125 nm³. By what factor does the stress change the reaction rate, how does that factor scale with stress, volume and temperature, and how much of it is seen in the growth rate of the oxide?

**Answer.** The stress acts on the reaction through the work needed to make room for the activated complex. This work must be compared with the thermal energy. What it does to film growth is a second question, because the oxidant must also diffuse through the oxide.

### The work done against the stress

Let tension count as positive in the stress tensor \(\sigma_{ij}\), and let \(z\) be the interface normal. A compressive normal stress then has magnitude \(p=-\sigma_{zz}>0\).

Consider a small region of volume \(\Omega\) around the reacting site, under uniform stress. Let \(\varepsilon_{ij}\) be the extra strain that the region would acquire on reaching its activated configuration if the stress on its surface stayed constant. The surface then moves by \(u_i=\varepsilon_{ij}x_j\). The surroundings exert the traction \(t_i=\sigma_{ij}n_j\) on that surface and do the work

\[
W=\oint t_i u_i\,dS=\oint \sigma_{ij}n_j u_i\,dS=\sigma_{ij}\int_\Omega \partial_j u_i\,dV=\sigma_{ij}\varepsilon_{ij}\Omega .
\]

The third step is the divergence theorem with constant \(\sigma_{ij}\). In a real solid the surrounding material restrains the expansion, so the actual strain of the site differs from \(\varepsilon_{ij}\). If the region and its surroundings have the same linear elastic constants, the part of the energy that depends on the applied stress is still \(-\sigma_{ij}\varepsilon_{ij}\Omega\), with the unrestrained strain. Define the activation volume tensor \(V_{ij}=\Omega\varepsilon_{ij}\). Work received from the surroundings lowers the barrier, so

\[
\Delta E=-W=-\sigma_{ij}V_{ij}.
\]

Suppose that the activated complex expands along the normal and not sideways. Then \(V_{zz}=V\), the other components vanish, and

\[
\Delta E=-\sigma_{zz}V=+pV .
\]

Compression raises the barrier because the complex must push the oxide away. The direction of expansion matters. If the same volume were shared equally among three directions, \(V_{ij}=V\delta_{ij}/3\), the uniaxial stress would raise the barrier by \(pV/3\). Under hydrostatic pressure, \(\sigma_{ij}=-p\delta_{ij}\), the rise is \(pV_{ii}\), whatever the shape of the expansion.

### From barrier to reaction rate

Let \(q\) be the normal displacement along the reaction path and \(a\) the area on which the stress acts at one site. The displaced volume is \(aq\). If the stress stays constant during the displacement, the potential energy under load is

\[
U_p(q)=U(q)+p\,a\,q .
\]

Classical transition-state theory multiplies the probability density at the saddle \(q^\ddagger\) by the one-way flux per unit density, which is the thermal average of the velocity with backward velocities counted as zero. For an effective mass \(m\), the latter is

\[
\int_0^\infty v\sqrt{\frac{m}{2\pi k_BT}}\,e^{-mv^2/2k_BT}\,dv=\sqrt{\frac{k_BT}{2\pi m}},
\]

and hence

\[
k(p)=\sqrt{\frac{k_BT}{2\pi m}}\;\frac{e^{-U_p(q^\ddagger)/k_BT}}{Z_p},\qquad Z_p=\int_{\rm well}e^{-U_p(q)/k_BT}\,dq .
\]

Now differentiate \(\ln k\) at fixed temperature. The saddle moves with \(p\), but \(U_p'(q^\ddagger)=0\), so its motion does not contribute to the first derivative of the saddle energy; what remains is \(aq^\ddagger\). The well integral gives \(\partial\ln Z_p/\partial p=-a\langle q\rangle/k_BT\), where the brackets denote a thermal average in the well. The motion of the integral's upper limit is neglected, since the integrand there is suppressed by the barrier. Therefore

\[
-k_BT\,\frac{\partial\ln k}{\partial p}=a\left(q^\ddagger-\langle q\rangle\right)\equiv V .
\]

The activation volume is the area times the distance from the mean position in the well to the saddle. If it does not depend on stress, integration from zero to \(p\) gives

\[
r\equiv\frac{k(p)}{k(0)}=e^{-pV/k_BT}.
\]

The mass and the stress-free barrier have cancelled. The comparison holds temperature and oxidant supply fixed and neglects the back reaction.

### The size of the factor

At 900 °C, \(T=1173.15\) K and \(k_BT=0.10109\) eV. The work is

\[
pV=(10^9\ \mathrm{Pa})(1.25\times10^{-29}\ \mathrm{m^3})=1.25\times10^{-20}\ \mathrm{J}=0.0780\ \mathrm{eV}.
\]

Thus

\[
\frac{pV}{k_BT}=\frac{0.07802}{0.10109}=0.772,\qquad r=e^{-0.772}=0.462 .
\]

The reaction constant falls to about 46 percent of its stress-free value. The added barrier is small beside a barrier of, say, 2 eV, yet it is comparable with the thermal energy, and that is the comparison that sets the factor.

Within the constant-volume law, stresses multiply factors: 2 GPa would give \(0.462^2=0.21\). The stress that halves the reaction constant follows from \(pV/k_BT=\ln2\):

\[
p_{1/2}=\frac{k_BT\ln2}{V}=0.90\ \mathrm{GPa}.
\]

For \(pV\ll k_BT\), the fractional loss is \(1-r\approx pV/k_BT\). At 1 GPa this linear estimate would predict a loss of 77 percent instead of 54 percent, so the exponential is needed.

The result is sensitive to the activation volume. A relative change \(\delta V/V\) changes \(\ln r\) by \(-(pV/k_BT)\,\delta V/V\). With stress and temperature fixed, 0.0100 nm³ gives \(r=0.54\), while 0.0150 nm³ gives \(r=0.40\). The second digit of "46 percent" therefore belongs to the stated inputs; a volume uncertain by 20 percent does not support it.

Temperature enters through \(1/T\). With \(p\) and \(V\) fixed, \(r\) is 0.43 at 800 °C and 0.49 at 1000 °C. The same stress has less effect on a hotter reaction.

One may also ask how much cooling would slow the unstressed reaction equally. For an Arrhenius barrier \(E\) and a constant prefactor, the condition is

\[
\frac{E}{k_BT'}=\frac{E+pV}{k_BT}
\quad\Longrightarrow\quad
T'=\frac{T}{1+pV/E}.
\]

Taking \(E=2\) eV gives \(T-T'=44\) K.

### Is the activation volume reasonable?

The volume gained when silicon becomes oxide sets a scale. The cubic cell of silicon has eight atoms. With a lattice constant of 0.543 nm, each occupies

\[
\frac{(0.543\ \mathrm{nm})^3}{8}=0.0200\ \mathrm{nm^3}.
\]

For an oxide density of about 2.2 g/cm³, the molar mass divided by density and Avogadro's number gives 0.0454 nm³ per SiO₂ unit. The gain is 0.0253 nm³ per silicon atom, and half of it is 0.0127 nm³, close to the chosen \(V\). An activated complex about halfway through the expansion would have such a volume. This makes the value plausible, but does not derive it: the path of the atoms has not been calculated.

### How constant is the activation volume?

The load also shifts the well and the saddle. Differentiating \(U'(q^\ddagger)+pa=0\) gives

\[
U''(q^\ddagger)\frac{dq^\ddagger}{dp}=-a
\quad\Longrightarrow\quad
\frac{dq^\ddagger}{dp}=\frac{a}{K},\qquad K=-U''(q^\ddagger)>0 .
\]

In the well, \(d\langle q\rangle/dp=-a\,\mathrm{var}(q)/k_BT\). The saddle moves outward and the mean position inward, so the activation volume grows with compression. The second-order term in \(\ln k\) is one half of \(p^2\) times the second derivative:

\[
\delta_2=-\frac{p^2a^2}{2k_BT}\left[\frac1K+\frac{\mathrm{var}(q)}{k_BT}\right].
\]

A model barrier shows its size. Let \(q=sd\), with \(d\) the distance from well to saddle, and take

\[
U=E(3s^2-2s^3),\qquad E=2\ \mathrm{eV}.
\]

The curvature in \(s\) is \(6E\) at the well and \(-6E\) at the saddle. In the harmonic approximation, \(\mathrm{var}(s)=k_BT/6E\). With \(pad\approx pV\), both terms in the bracket are equal and

\[
\delta_2\approx-\frac{(pV)^2}{6Ek_BT}=-\frac{(0.0780)^2}{12(0.1011)}=-0.0050 .
\]

Numerical quadrature over the anharmonic well, with \(d\) chosen so that the zero-stress activation volume is 0.0125 nm³, gives \(-0.0052\). The full transition-state ratio is then 0.460 instead of 0.462. For this stiff model barrier, constant \(V\) is a good approximation at 1 GPa. A softer path would have a larger correction.

A different picture of the dynamics gives nearly the same factor. If \(q\) moves by overdamped diffusion with constant mobility, the mean escape time over a high barrier is proportional to

\[
\int_{\rm top}e^{U_p/k_BT}\,dq\int_{\rm well}e^{-U_p/k_BT}\,dq .
\]

The first integral replaces the saddle position by a thermal average over the barrier top. For the cubic potential, \(U(1-s)=E-U(s)\), so this average lies at \(s=1-\langle s\rangle\). Expanding the cubic term in the well weight gives \(\langle s\rangle\approx(2E/k_BT)\,3(k_BT/6E)^2=k_BT/6E=0.008\). The effective volume is thus smaller by roughly this fraction (0.9 percent with the exact well average, \(\langle s\rangle=0.0088\)), which raises \(\ln r\) by about 0.007 and slightly more than offsets \(\delta_2\). Numerical integration of the mean passage time from \(s=0\) to \(s=1.6\) gives a ratio of 0.463. In this model, the choice between the two dynamics matters far less than a 20 percent error in \(V\).

### What happens to the growth rate

Let \(x\) be the oxide thickness, \(D\) the oxidant diffusivity, \(C^*\) the fixed oxidant concentration at the outer oxide surface and \(C_i\) that at the silicon. For a flat oxide in steady state, diffusion supplies what the reaction consumes:

\[
F=\frac{D(C^*-C_i)}{x}=kC_i .
\]

Solving the second equality gives \(C_i=C^*/(1+kx/D)\), and therefore

\[
F=\frac{C^*}{1/k+x/D}.
\]

If a unit volume of oxide contains \(N\) consumed oxidant molecules, then \(dx/dt=F/N\). Define the stress-free constants \(B=2DC^*/N\) and \(A=2D/k\), so that \(B/A=kC^*/N\). Let stress change \(k\) to \(rk\) and \(D\) to \(fD\), with \(C^*\) unchanged. Substitution gives

\[
\frac{dx}{dt}=\frac{1}{A/(Br)+2x/(Bf)} .
\]

The two terms are resistances in series. With diffusion unaffected, \(f=1\), the growth-rate factor at equal thickness is

\[
g=\frac{A+2x}{A/r+2x}.
\]

For \(2x\ll A\), the reaction controls growth and \(g\to r\). For \(2x\gg A/r\), diffusion controls growth and \(g\to1\): the reaction is still slowed, but it is no longer the bottleneck.

Take steam oxidation at 900 °C and about 760 Torr, with rough constants \(B=1.8\times10^5\) nm²/h and \(B/A=300\) nm/h. The second depends on the crystal face and is lower for (100) silicon. Then \(A=600\) nm. At \(x=100\) nm,

\[
g=\frac{600+200}{600/0.4622+200}=\frac{800}{1498}=0.534 .
\]

The growth rate falls from 225 to 120 nm/h. A 54 percent loss in the reaction constant has become a 47 percent loss in growth rate.

If the stress is constant from the start, integrating \(dt/dx=A/(Br)+2x/B\) from zero thickness gives

\[
t=\frac{x^2+Ax/r}{B}.
\]

The time to grow 100 nm rises from 23.3 to 46.6 min. It doubles, although the rate at the final thickness is reduced by slightly less than half, because the earlier, thinner film was more strongly controlled by the reaction.

### Where a normal stress can come from

The oxidation constants describe a real regime, but a normal stress of 1 GPa does not belong to an ordinary flat wafer. In a laterally uniform film, force balance requires \(d\sigma_{zz}/dz=0\). The normal stress at the silicon therefore equals that at the free surface, which is the gas pressure of about 0.1 MPa. For purely normal activation, \(r\) is then practically 1, even if the film has a large in-plane stress. This is the assumption that a flat device breaks most severely: it moves the answer from 0.46 to 1.

A curved oxide can press on its core. Around a silicon cylinder of radius \(R\), radial force balance reads

\[
\frac{d\sigma_{rr}}{d\rho}=\frac{\sigma_{\theta\theta}-\sigma_{rr}}{\rho},
\]

where \(\rho\) is the radial coordinate. If the difference \(S=\sigma_{\theta\theta}-\sigma_{rr}\) is uniform and the outer surface is free, integration gives the interface pressure

\[
p=S\ln\left(1+\frac{x}{R}\right).
\]

For \(x=R\), 1 GPa requires \(S=1.44\) GPa, a high stress. Curvature also changes diffusion. Since \(\rho\) times the flux is constant, \(x/D\) is replaced by \((R/D)\ln(1+x/R)\) when the flux is measured at the silicon. At \(x=R=100\) nm, the term 200 nm in \(g\) becomes \(200\ln2=139\) nm, and the factor for silicon consumption is \(739/1437=0.51\) instead of 0.53. For this stress factor, the flat growth law is thus a modest source of error. The absolute rate of thickening needs the cylindrical geometry, because the new oxide is spread around a larger circumference.

### Effects that can change the answer more

**Direction of activation.** If the complex expands isotropically, the uniaxial load does one third of the work and \(r=e^{-0.772/3}=0.77\). A volume inferred under hydrostatic pressure cannot be used with a normal stress until its directional character is known.

**Diffusion.** Pressure in the oxide can also slow the oxidant. Write \(f=e^{-p_mV_D/k_BT}\), where \(p_m\) is the mean pressure and \(V_D\) the activation volume of diffusion. Rough assumed values of 0.1 GPa and 0.075 nm³ give \(f=0.63\). The growth-rate factor becomes

\[
\frac{800}{600/0.4622+200/0.6294}=0.495 .
\]

The mean pressure must not be confused with the normal stress at the interface; around a convex core, hoop tension can outweigh radial compression. In the cylinder above, with \(x=R\) and an axial stress midway between the other two, the mean stress is compressive only in the inner fifth of the oxide. Adding the layers as resistances in series, the same law with \(V_D=0.075\) nm³ would then speed diffusion on the whole, by a factor of about 1.3. The sign of this effect is fragile, because the thin compressed layer weighs heavily in a series sum: with \(V_D=0.15\) nm³ the factor is 0.70, and with \(V_D=0.075\) nm³ it would be 0.78 instead of 1.3 if tension did not speed diffusion at all. If \(p_m\) were itself 1 GPa, the same law would give \(f=0.6294^{10}\approx0.01\) and a growth-rate factor near 0.04. Diffusion would then be the main bottleneck, and the reaction factor of 0.46 would say little about growth.

**Relaxation.** Hot oxide flows. In Eyring's model, a shear stress \(\tau\) changes forward and backward jump rates by \(e^{\pm\tau V_s/2k_BT}\), where \(V_s\) is the flow activation volume. Their difference is proportional to \(\sinh(\tau/\tau_c)\), with \(\tau_c=2k_BT/V_s\). Matching the low-stress viscosity \(\eta_0\) and holding the total shear strain fixed gives, for shear modulus \(G\),

\[
\frac{d\tau}{dt}=-\frac{G\tau_c}{\eta_0}\sinh\frac{\tau}{\tau_c}.
\]

Since \(d\ln\tanh(u/2)=du/\sinh u\), integration yields

\[
\tanh\frac{\tau}{2\tau_c}=\tanh\frac{\tau_0}{2\tau_c}\;e^{-Gt/\eta_0}.
\]

A uniaxial stress of 1 GPa has a largest shear stress \(\tau_0=0.5\) GPa. With the rough assumptions \(\eta_0=10^{15}\) Pa s, \(G=30\) GPa and \(V_s=0.3\) nm³, one has \(\tau_c=0.108\) GPa and \(\eta_0/G=556\) min. The shear stress halves in 99 min. After the 46.6 min growth time, the formula leaves 0.32 GPa, or 64 percent. If the normal stress fell in proportion, the reaction factor would rise from 0.46 to \(e^{-0.64(0.772)}=0.61\). This is an estimate, since the law describes simple shear and not a uniaxial load. In the cylinder above with \(x=R\), the shear stress is \(S/2=0.72\) GPa; the same law then leaves 47 percent, and the factor would be about 0.70. Both factors describe an oxide whose total strain is held fixed. An oxide that keeps growing around a curved core is strained further, which can renew the stress, so these factors should not be applied to it directly. The relaxation time is also proportional to an uncertain viscosity. Constant stress is therefore an assumption to be established for each structure.

The figure of 46 percent applies to the interface reaction constant when 1 GPa is maintained along the direction of activation. A prediction for an oxide film needs, in addition, the stress history and the share of the resistance that comes from diffusion.
